# The Rayleigh law of a ferroelectric from a uniform Preisach density: a program that tests the result

```python
"""
Rayleigh law of a ferroelectric from a uniform Preisach density.

Relays switch up at field a and down at field b <= a, with output +1 or -1.
Their density is mu0 = alpha/2; a reversible part eps_i*E is added.
Result under test, for a depoled sample cycled between -E0 and +E0:
  D(E0)/E0 = eps_i + alpha*E0
  D = (eps_i + alpha*E0)*E -/+ (alpha/2)*(E0^2 - E^2)   (rising/falling)
  loss per cycle = 4*alpha*E0^3/3
  for E = E0 sin(t): third harmonic = -(4*alpha*E0^2/(15 pi)) cos(3t)
Fields are in kV/cm, D in units of eps0*kV/cm, alpha in cm/kV.
The relay population is switched explicitly and knows none of these formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, trapezoid
from scipy.optimize import brentq

# Round inputs, in the regime of a lead zirconate titanate film
eps_i = 1000.0
alpha = 20.0
E0 = 10.0
thickness_nm = 500.0
frequency = 1.0e3
temperature = 300.0
E_coercive = 50.0
peak_width = 15.0
P_switch = 25.0            # uC/cm2
mu0 = alpha / 2
plane_limit = 20.0         # relay thresholds fill -20..20 kV/cm

to_charge = const.epsilon_0 * 1e5 * 100      # eps0*kV/cm -> uC/cm2
to_energy = const.epsilon_0 * 1e10 * 1e-3    # eps0*(kV/cm)^2 -> mJ/cm3


class Relays:
    def __init__(self, spacing):
        self.h = spacing
        n = int(round(2 * plane_limit / spacing))
        centre = -plane_limit + spacing * (np.arange(n) + 0.5)
        i, j = np.tril_indices(n)
        self.a, self.b = centre[i], centre[j]
        # a cell cut by the line a = b has half its area in the half plane
        self.w = mu0 * spacing**2 * np.where(i == j, 0.5, 1.0)
        self.saturate_down()

    def saturate_down(self):
        self.s = -np.ones(self.a.size)

    def set_field(self, field):
        self.s[self.a < field] = 1.0
        self.s[self.b > field] = -1.0
        return eps_i * field + np.dot(self.w, self.s)

    def depole(self):
        self.saturate_down()
        for k in range(int(round(plane_limit / self.h)), 0, -1):
            self.set_field(k * self.h)
            self.set_field(-k * self.h)
        return self.set_field(0.0)

    def cycle(self, low, high):
        self.set_field(high)
        self.set_field(low)
        steps = int(round((high - low) / self.h))
        fields = low + self.h * np.arange(steps + 1)
        rising = np.array([self.set_field(f) for f in fields])
        falling = np.array([self.set_field(f) for f in fields[::-1]])[::-1]
        return fields, rising, falling


relays = Relays(0.1)
offset_fine = relays.depole()
offset_coarse = Relays(0.2).depole()
assert abs(offset_coarse / offset_fine - 2) < 0.02   # vanishes with spacing
grid_error = 1.05 * abs(offset_fine)

# First rise from the depoled state
virgin_fields = np.arange(1.0, 16.0)
virgin = np.array([relays.set_field(f) for f in virgin_fields])
virgin_dev = np.max(np.abs(virgin - eps_i * virgin_fields
                           - alpha * virgin_fields**2))
assert virgin_dev < grid_error

# Loops at several amplitudes: permittivity, branches, loss
amplitudes = [5.0, 10.0, 15.0]
eps_measured, loss_measured, loops = [], [], {}
for amp in amplitudes:
    relays.depole()
    f, up, down = relays.cycle(-amp, amp)
    assert abs(up[0] - down[0]) < 1e-6               # the loop closes
    middle = (up[-1] + up[0]) / 2
    assert abs(middle) < grid_error
    up, down = up - middle, down - middle
    loops[amp] = (f, up, down)
    linear = (eps_i + alpha * amp) * f
    gap = alpha / 2 * (amp**2 - f**2)
    assert np.max(np.abs(up - (linear - gap))) < 1e-6 * up[-1]
    assert np.max(np.abs(down - (linear + gap))) < 1e-6 * up[-1]
    eps_measured.append(up[-1] / amp)
    loss_measured.append(trapezoid(down - up, f))
    assert abs(eps_measured[-1] - eps_i - alpha * amp) < 1e-3
    assert abs(loss_measured[-1] / (4 * alpha * amp**3 / 3) - 1) < 1e-3

# Loss counted relay by relay: each gives up 2(a-b) per cycle
inside = (relays.a < E0) & (relays.b > -E0)
loss_relays = np.sum(2 * relays.w * (relays.a - relays.b) * inside)
loss = loss_measured[1]
assert abs(loss_relays / loss - 1) < 1e-3

# Same shape about a bias field, and after poling instead of depoling
relays.depole()
f_b, up_b, down_b = relays.cycle(0.0, 10.0)
up_b_shape = up_b - (up_b[0] + up_b[-1]) / 2
assert np.max(np.abs(up_b_shape - loops[5.0][1])) < 1e-5
relays.saturate_down()
f_p, up_p, down_p = relays.cycle(-E0, E0)
poled_centre = (up_p[0] + up_p[-1]) / 2
assert np.max(np.abs(up_p - poled_centre - loops[E0][1])) < 1e-5
assert abs(poled_centre) > 10 * grid_error

# Harmonics of the switched relays under a sinusoidal field
f, up, down = loops[E0]
samples = 4096
t = 2 * np.pi * np.arange(samples) / samples
drive = E0 * np.sin(t)
response = np.where(np.cos(t) >= 0, np.interp(drive, f, up),
                    np.interp(drive, f, down))
spectrum = 2 * np.fft.rfft(response) / samples
cos_part, sin_part = spectrum.real, -spectrum.imag
for n in (1, 3, 5, 7):
    law = 4 * alpha * E0**2 / np.pi * np.sin(n * np.pi / 2) / (n * (n*n - 4))
    assert abs(cos_part[n] - law) < 0.1              # interpolation error
    if n > 1:
        assert abs(sin_part[n]) < 0.1
assert np.max(np.abs(spectrum[2:9:2])) < 0.1         # no even harmonics
assert abs(sin_part[1] / E0 - eps_i - alpha * E0) < 0.05
assert abs(-np.pi * E0 * cos_part[1] / loss - 1) < 1e-3
eps_in, eps_quad = sin_part[1] / E0, -cos_part[1] / E0
eps_magnitude = np.hypot(eps_in, eps_quad)

# Thermal help: thresholds move toward each other by delta
delta_test = 1.0
mid = (relays.a + relays.b) / 2 + 1e-6               # breaks grid ties
a_th = np.maximum(relays.a - delta_test, mid)
b_th = np.minimum(relays.b + delta_test, mid)
active = (b_th > -E0) & (a_th < E0)
half_swing = np.sum(relays.w * active)
eps_gain = half_swing / E0 - alpha * E0
assert abs(eps_gain / (2 * alpha * delta_test) - 1) < 0.01
loss_th = np.sum(2 * relays.w * (a_th - b_th) * active)
assert abs(loss_th / loss - 1) < 2e-3


# Density peak near the coercive field, left out by the uniform model
def peak(a, b):
    total = P_switch / to_charge
    r2 = (a - E_coercive)**2 + (b + E_coercive)**2
    return total / (2*np.pi*peak_width**2) * np.exp(-r2 / (2*peak_width**2))


def over_triangle(func, low, high):
    return dblquad(lambda a, b: func(a, b), low, high,
                   lambda b: b, lambda b: high)[0]


peak_amps = [10.0, 20.0, 30.0]
peak_eps = [over_triangle(peak, -e, e) / e for e in peak_amps]
peak_loss = [over_triangle(lambda a, b: 2 * (a - b) * peak(a, b), -e, e)
             / (4 * alpha * e**3 / 3) for e in peak_amps]


# Second derivative of the swing formula, on this non-uniform case: the
# known density is integrated and differentiated back, no relay is switched
def swing(x, y):
    return eps_i * (y - x) + 2 * over_triangle(
        lambda a, b: mu0 + peak(a, b), x, y)


d = 0.5
mixed = (swing(-30 + d, 30 + d) - swing(-30 + d, 30 - d)
         - swing(-30 - d, 30 + d) + swing(-30 - d, 30 - d)) / (4 * d * d)
mu_recovered = -mixed / 2
mu_true = mu0 + peak(30.0, -30.0)
assert abs(mu_recovered / mu_true - 1) < 0.01

# Interfacial dead layer in series (continuity of D)
dead_nm, dead_eps = 1.0, 40.0
series = dead_nm / (dead_eps * thickness_nm)
film_field = brentq(lambda e: e + series*(eps_i*e + alpha*e*e) - E0, 0, E0)
eps_apparent = (eps_i * film_field + alpha * film_field**2) / E0
dead_loss_ratio = (film_field / E0)**3

# Reversible nonlinearity eps_i*E*(1-(E/E_t)^2)
E_t = 200.0
lattice = eps_i * drive * (1 - (drive / E_t)**2)
lattice_third = -2 * np.fft.rfft(lattice)[3].imag / samples
phase_turn = np.degrees(np.arctan2(abs(lattice_third), abs(cos_part[3])))

# Thermal activation, leakage, heating, breakdown
nucleus_nm = 10.0
delta_decade = (const.k * temperature * np.log(10)
                / (2 * P_switch * 1e-2 * (nucleus_nm * 1e-9)**3)) / 1e5
eps_decade = 2 * alpha * delta_decade
conductivity = 1e-12       # S/cm
leak_loss = conductivity * (E0 * 1e3)**2 / (2 * frequency) * 1e3
heat_capacity = 3.0        # J/(cm3 K)
heating_mK = loss * to_energy / heat_capacity
breakdown = 1000.0         # kV/cm

print(f"eps_i (relative) = {eps_i:.0f}; alpha = {alpha:.0f} cm/kV")
print(f"amplitude E0 = {E0:.0f} kV/cm; film {thickness_nm:.0f} nm")
print(f"voltage amplitude = {E0*1e3*thickness_nm*1e-7:.2f} V")
print(f"relay density mu0/eps0 = {mu0:.0f} cm/kV")
print(f"relay spacing = {relays.h:.1f} kV/cm; count = {relays.a.size}")
print(f"depoled offset, spacing 0.2: {offset_coarse*to_charge:.5f} uC/cm2")
print(f"depoled offset, spacing 0.1: {offset_fine*to_charge:.5f} uC/cm2")
print(f"first-rise max deviation = {virgin_dev*to_charge:.5f} uC/cm2")
for amp, e, q in zip(amplitudes, eps_measured, loss_measured):
    print(f"E0 = {amp:.0f} kV/cm: eps = {e:.1f}, "
          f"loss = {q*to_energy:.4f} mJ/cm3")
print(f"loss from relay count, 10 kV/cm = {loss_relays*to_energy:.4f} mJ/cm3")
print(f"tip D(E0) = {up[-1]*to_charge:.4f} uC/cm2")
print(f"remanence at E=0 = {np.interp(0, f, down)*to_charge:.4f} uC/cm2")
print(f"field where rising D=0: {np.interp(0, up, f):.3f} kV/cm")
print(f"rising D at 5 kV/cm = {np.interp(5, f, up)*to_charge:.4f} uC/cm2")
print(f"falling D at 5 kV/cm = {np.interp(5, f, down)*to_charge:.4f} uC/cm2")
print(f"loop centre if poled first = {poled_centre*to_charge:.3f} uC/cm2")
print(f"first harmonic eps, in phase = {eps_in:.1f}")
print(f"first harmonic eps, quadrature = {eps_quad:.2f}")
print(f"first harmonic eps, magnitude = {eps_magnitude:.1f}")
print(f"loss tangent = {eps_quad/eps_in:.4f}")
for n in (3, 5):
    print(f"harmonic {n}, cos part = {cos_part[n]*to_charge:.5f} uC/cm2")
print(f"harmonic 3, sin part = {abs(sin_part[3])*to_charge:.5f} uC/cm2")
print(f"harmonic 3 / in-phase first = {abs(cos_part[3])/sin_part[1]:.4f}")
print(f"density at (30,-30): true {mu_true:.2f}, "
      f"recovered {mu_recovered:.2f} cm/kV")
print(f"threshold shift 1 kV/cm adds eps = {eps_gain:.2f}")
print("Neglected effects (rough inputs)")
print(f"density peak: {P_switch:.0f} uC/cm2 at {E_coercive:.0f} kV/cm, "
      f"width {peak_width:.0f} kV/cm")
for e, x, q in zip(peak_amps, peak_eps, peak_loss):
    print(f"peak at E0 = {e:.0f} kV/cm: eps +{x:.2f}, loss +{100*q:.2f} %")
print(f"dead layer: {dead_nm:.0f} nm, relative eps {dead_eps:.0f}")
print(f"field left in film = {film_field:.3f} kV/cm")
print(f"apparent eps with dead layer = {eps_apparent:.1f}")
print(f"loss ratio with dead layer = {dead_loss_ratio:.3f}")
print(f"lattice nonlinearity field = {E_t:.0f} kV/cm")
print(f"lattice third harmonic = {lattice_third*to_charge:.5f} uC/cm2")
print(f"phase turn of third harmonic = {phase_turn:.2f} degrees")
print(f"temperature = {temperature:.0f} K; nucleus edge = {nucleus_nm:.0f} nm")
print(f"threshold shift per decade = {delta_decade:.3f} kV/cm")
print(f"eps_i change per decade = {eps_decade:.2f}")
print(f"conductivity = {conductivity:.0e} S/cm; f = {frequency:.0f} Hz")
print(f"leakage loss per cycle = {leak_loss:.2e} mJ/cm3")
print(f"heat capacity = {heat_capacity:.1f} J/(cm3 K)")
print(f"adiabatic heating per cycle = {heating_mK:.3f} mK")
print(f"E0 / breakdown field (1 MV/cm) = {E0/breakdown:.3f}")
print("finished without a failed check")
```

Output:

```
eps_i (relative) = 1000; alpha = 20 cm/kV
amplitude E0 = 10 kV/cm; film 500 nm
voltage amplitude = 0.50 V
relay density mu0/eps0 = 10 cm/kV
relay spacing = 0.1 kV/cm; count = 80200
depoled offset, spacing 0.2: -0.00354 uC/cm2
depoled offset, spacing 0.1: -0.00177 uC/cm2
first-rise max deviation = 0.00168 uC/cm2
E0 = 5 kV/cm: eps = 1100.0, loss = 0.2951 mJ/cm3
E0 = 10 kV/cm: eps = 1200.0, loss = 2.3611 mJ/cm3
E0 = 15 kV/cm: eps = 1300.0, loss = 7.9687 mJ/cm3
loss from relay count, 10 kV/cm = 2.3611 mJ/cm3
tip D(E0) = 1.0625 uC/cm2
remanence at E=0 = 0.0885 uC/cm2
field where rising D=0: 0.828 kV/cm
rising D at 5 kV/cm = 0.4648 uC/cm2
falling D at 5 kV/cm = 0.5977 uC/cm2
loop centre if poled first = -0.089 uC/cm2
first harmonic eps, in phase = 1200.0
first harmonic eps, quadrature = 84.88
first harmonic eps, magnitude = 1203.0
loss tangent = 0.0707
harmonic 3, cos part = -0.01503 uC/cm2
harmonic 5, cos part = 0.00215 uC/cm2
harmonic 3, sin part = 0.00000 uC/cm2
harmonic 3 / in-phase first = 0.0141
density at (30,-30): true 43.76, recovered 43.77 cm/kV
threshold shift 1 kV/cm adds eps = 40.00
Neglected effects (rough inputs)
density peak: 25 uC/cm2 at 50 kV/cm, width 15 kV/cm
peak at E0 = 10 kV/cm: eps +0.39, loss +0.34 %
peak at E0 = 20 kV/cm: eps +7.29, loss +3.95 %
peak at E0 = 30 kV/cm: eps +78.29, loss +30.05 %
dead layer: 1 nm, relative eps 40
field left in film = 9.439 kV/cm
apparent eps with dead layer = 1122.1
loss ratio with dead layer = 0.841
lattice nonlinearity field = 200 kV/cm
lattice third harmonic = 0.00055 uC/cm2
phase turn of third harmonic = 2.11 degrees
temperature = 300 K; nucleus edge = 10 nm
threshold shift per decade = 0.191 kV/cm
eps_i change per decade = 7.63
conductivity = 1e-12 S/cm; f = 1000 Hz
leakage loss per cycle = 5.00e-05 mJ/cm3
heat capacity = 3.0 J/(cm3 K)
adiabatic heating per cycle = 0.787 mK
E0 / breakdown field (1 MV/cm) = 0.010
finished without a failed check
```
